Dear Marta,

A metal wiring line under a passive film, standing in an aqueous rinse, oxidises at a rate that follows from the slope of its current-potential curve at open circuit. The Stern-Geary relation makes the connection:

  icorr = B/Rp,  B = ba·bc / [ln 10 · (ba + bc)],  ln 10 = 2.303.

Here icorr is the corrosion current density, Rp the polarisation resistance, and ba and bc the anodic and cathodic Tafel slopes. I model the passive film by an anodic current that does not respond to potential. That is the limit ba → ∞, and the relation becomes icorr = bc/(ln 10 · Rp). I derive the relation twice, first from a slope at a point and then from the gap between two straight lines.


CONVENTIONS AND KINETICS

E is the potential of the metal against a fixed reference, and anodic current counts as positive. The oxidation of the metal has the partial current density ia, and the reduction of a dissolved oxidant has the partial current density ic. Both are positive magnitudes, so the net current density in the external circuit is

  i = ia − ic.

The corrosion potential Ecorr is the potential at which i = 0. There the two partial currents are equal, and their common value is icorr. I write η = E − Ecorr for the displacement from open circuit. The polarisation resistance is

  Rp = dE/di at E = Ecorr,

with the unit Ω cm², because i is a current per area.

The Tafel slopes ba and bc are positive and are given in volts per decade of current. It saves writing to use volts per factor e as well:

  βa = ba/ln 10,  βc = bc/ln 10.

Let each partial current follow a Tafel law,

  ia = A·10^(E/ba),  ic = C·10^(−E/bc),

with positive constants A and C. At Ecorr both equal icorr. Dividing each law by its own value at Ecorr removes A and C:

  ia = icorr·exp(η/βa),  ic = icorr·exp(−η/βc).  (1)

The net current is therefore

  i = icorr·[exp(η/βa) − exp(−η/βc)].  (2)

For the passive line, ba → ∞ at fixed icorr turns the first exponential into 1. The anodic current is then icorr at every potential in the passive range, and

  i = icorr·[1 − exp(−η/βc)].  (3)


FIRST DERIVATION: THE SLOPE AT OPEN CIRCUIT

Differentiate (2) with respect to η:

  di/dη = icorr·[exp(η/βa)/βa + exp(−η/βc)/βc].

Both terms are positive. The minus sign in front of the cathodic current has met the minus sign in its exponent. At η = 0 the exponentials are 1, and since dη = dE,

  1/Rp = icorr·(1/βa + 1/βc) = icorr·(βa + βc)/(βa·βc).

Solving for icorr gives

  icorr = B/Rp,  B = βa·βc/(βa + βc).

To return to decades, insert βa = ba/ln 10 and βc = bc/ln 10. The numerator acquires 1/(ln 10)² and the denominator 1/ln 10, so one factor 1/ln 10 survives:

  B = ba·bc / [ln 10 · (ba + bc)].

This is the stated result. Dividing numerator and denominator by ba gives

  B = (bc/ln 10) / (1 + bc/ba),  (4)

which tends to bc/ln 10 = βc as ba → ∞. The opposite limit, bc → ∞, describes a cathodic reaction limited by diffusion, whose current does not depend on potential. By the symmetry of B in the two slopes it gives B = ba/ln 10.

The passive limit has a simple reading. The two reactions act at open circuit as two conductances in parallel, icorr/βa and icorr/βc. As ba → ∞ the first one vanishes, so the measured slope is that of the cathodic reaction. It still yields the oxidation rate of the metal, because at Ecorr the cathodic current equals the anodic one.

The next term of the expansion shows how the curve bends. The second derivative of (2) at η = 0 is icorr·(1/βa² − 1/βc²). Half of it multiplies η². Factoring the difference of squares and using 1/B = 1/βa + 1/βc, we find

  i = (icorr/B)·η·[1 + (η/2)·(1/βa − 1/βc) + terms of order η²].  (5)

For finite slopes the quadratic correction to i vanishes if and only if ba = bc. On the passive line the bracket begins 1 − η/(2βc). A small anodic step thus draws less current than the tangent predicts, and a small cathodic step draws more.


SECOND DERIVATION: THE GAP BETWEEN TWO LINES

This route does not differentiate the net current. Plot the natural logarithms of the two partial currents against potential. By (1) they are straight lines,

  ln ia = ln icorr + η/βa,
  ln ic = ln icorr − η/βc,

which cross at η = 0. Subtract the second from the first:

  ln(ia/ic) = η·(1/βa + 1/βc) = η/B,

with the same combination B = βa·βc/(βa + βc) as before. So B is the displacement in potential that opens a gap of one factor e between the two partial currents.

Now impose a net current i ≠ 0 from outside. It is the difference ia − ic, while the displacement is B times the logarithm of the ratio. Their quotient is the chord resistance,

  η/i = B·ln(ia/ic)/(ia − ic).  (6)

To find what happens for small currents, take two numbers p > q > 0 and write

  ln(p/q) = ∫ du/u, taken from u = q to u = p.

Inside the interval the integrand lies between 1/p and 1/q, and the interval has length p − q. Hence

  1/p < ln(p/q)/(p − q) < 1/q.

The middle expression does not change when p and q are exchanged, so it serves for anodic and cathodic displacements alike. Applied to (6), it gives

  B/(larger of ia, ic) < η/i < B/(smaller of ia, ic).  (7)

Let η → 0. Both partial currents tend to icorr, so both bounds tend to B/icorr, and the chord resistance between them must do the same. Since η = 0 at i = 0, the limit of η/i is by definition the derivative dη/di at open circuit, which is Rp. Therefore

  Rp = B/icorr,

and the conversion to decades gives B = ba·bc/[ln 10 · (ba + bc)] once more.

For the passive line ia = icorr and ic = icorr − i, while B = βc. Equation (6) then becomes

  η = βc·ln[icorr/(icorr − i)],  for i < icorr.

Solved for i, this is (3). As i → 0 the ratio η/i tends to βc/icorr, in agreement with the limit taken in the first derivation.


TWO EQUAL AND OPPOSITE STEPS

Suppose you step the potential by +η and by −η, with η > 0, and record the magnitudes i₊ and i₋ of the steady currents. From (2),

  i₊ = icorr·[exp(η/βa) − exp(−η/βc)],
  i₋ = icorr·[exp(η/βc) − exp(−η/βa)].

Taking the factor exp(η/βc − η/βa) out of the second bracket leaves the first bracket, so

  i₋/i₊ = exp[η·(1/βc − 1/βa)].  (8)

The ratio is 1 when ba = bc, and it exceeds 1 when ba > bc. The mean of the two readings is

  (i₊ + i₋)/2 = icorr·[sinh(η/βa) + sinh(η/βc)],

which is odd in η. The quadratic correction has dropped out whatever the slopes are.

If the anodic current is independent of potential, (8) reduces to i₋/i₊ = exp(η/βc). The pair of readings then supplies both unknowns:

  βc = η/ln(i₋/i₊),  icorr = i₊·i₋/(i₋ − i₊).  (9)

The second formula follows from (3). With r = exp(η/βc), the readings are i₊ = icorr·(r − 1)/r and i₋ = icorr·(r − 1). Their product is icorr²·(r − 1)²/r and their difference i₋ − i₊ is icorr·(r − 1)²/r.

The ratio (8) contains the difference of the inverse slopes, so it cannot by itself confirm that ba is infinite. If ba is finite but larger than bc, the second formula in (9) tends for small steps to icorr·(ba + bc)/(ba − bc), which is too large.


A WORKED CASE

Take a model line with an assumed cathodic slope bc = 0.12 V per decade and ba → ∞. Then

  B = bc/ln 10 = 0.0521 V.

Let the reading at open circuit be Rp = 5 × 10⁵ Ω cm². The corrosion current density is

  icorr = B/Rp = 1.04 × 10⁻⁷ A/cm².

To turn this into lost metal, let each oxidised atom release z = 2 electrons and let the metal have a molar volume Vm = 7 cm³/mol, both assumed. In a time t the line loses the thickness icorr·t·Vm/(z·F), where F is the Faraday constant. For t = 3600 s this is 0.136 nm.

Next, replace the slope by chords, with steps of 0.01 V either way. Equation (3) gives i₊ = 1.82 × 10⁻⁸ A/cm² and i₋ = 2.20 × 10⁻⁸ A/cm². Multiplying a current by B/η gives an estimate of icorr:

  from the anodic step: 9.48 × 10⁻⁸ A/cm²,
  from the cathodic step: 1.15 × 10⁻⁷ A/cm²,
  from the mean of both: 1.05 × 10⁻⁷ A/cm².

The anodic step underestimates icorr and the cathodic step overestimates it, as (5) requires. The mean lies closer to icorr than either.

Finally, suppose the film responds weakly to potential, with an assumed ba = 1.2 V per decade. By (4), the same reading of Rp now means icorr = 9.48 × 10⁻⁸ A/cm². Setting ba to infinity overestimates the corrosion current by the factor 1 + bc/ba = 1.10.


WHAT EACH ROUTE ASSUMES

Both routes share these premises. The readings are steady, so no current charges the interface. The whole surface has one potential. The anodic current is entirely oxidation of the metal, and the reverse of each reaction is neglected. E is the potential across the interface, free of ohmic drop. If a series resistance Rs per unit area carries the same current, the measured slope is Rp + Rs, and Rs must be subtracted before B is divided by the result.

The first route needs less of the kinetics than I gave it. For any differentiable, positive partial currents,

  dia/dE = ia·d(ln ia)/dE,  dic/dE = ic·d(ln ic)/dE.

At Ecorr both prefactors are icorr. If 1/βa and 1/βc are defined as d(ln ia)/dE and −d(ln ic)/dE at that point, the result for Rp follows unchanged. Straight Tafel lines are needed for the quadratic term in (5), not for the slope. The price is that B contains the local slopes. On a passive line, a value of bc read far from Ecorr and different from the local one puts icorr wrong by the ratio of the two.

The local form also admits several reductions in parallel. With partial currents ick and slopes βk, the effective inverse slope at Ecorr is

  1/βc = (Σ ick/βk)/(Σ ick),

the mean of the inverse slopes weighted by current.

The second route, as written, assumes that both logarithmic lines stay straight from Ecorr to the potential applied. Two parallel reductions with unequal slopes break that premise, because the logarithm of a sum of two different exponentials is not a straight line. In return, the route gives (6) and the bounds (7) at finite displacement, where the first route gives a tangent.

For the passive line, either route needs one further premise: the potential stays where the anodic current is constant. The first needs this in the immediate neighbourhood of Ecorr, the second over the whole step.

With best wishes,
Jonas